# Weak Ferromagnetism or Linear Magnetoelectricity: Hematite and Cr2O3 in One Corundum Group

## Problem

Hematite and Cr2O3 share the corundum structure, space group R-3c. The primitive cell has four metal ions on the threefold axis \(z\), numbered upwards, at \(z/c=0.15,\,0.35,\,0.65,\,0.85\) for the round parameters used here. The group is generated, up to lattice translations, by

- the threefold rotation \(C_3\) about \(z\);
- the twofold rotation \(C_2\) about \(x\), followed by a shift \(c/2\) along \(z\);
- the inversion \(I\) about the origin.

In hexagonal fractional coordinates the oxygens at height \(1/4\) are \((x_O,0)\), \((0,x_O)\), \((-x_O,-x_O)\), with \(x_O=0.31\). Those at height \(3/4\) have the opposite coordinates.

The magnetic cell equals the primitive cell. The spins are \(\mathbf S_a=s_a\mathbf n\) with a common axis \(\mathbf n\) and signs

\[
\text{hematite: } s=(+,-,-,+),\qquad \text{Cr}_2\text{O}_3:\ s=(+,-,+,-).
\]

Small canting allowed by symmetry may be added to these patterns. The linear magnetoelectric tensor is defined by \(M_i=\alpha_{ij}E_j\) at zero magnetic field.

**(a)** Decide for each pattern whether a net moment and a linear magnetoelectric effect can coexist, for any \(\mathbf n\).

**(b)** Find the allowed \(\mathbf M\) in hematite for \(\mathbf n\) along \(z\), \(x\) and \(y\), and the form of \(\alpha\) in Cr2O3 for \(\mathbf n\parallel z\). What do the oxygens contribute?

**(c)** For classical unit spins take the energy per cell

\[
\mathcal E=\sum_{a<b}\left[J_{ab}\,\mathbf S_a\!\cdot\!\mathbf S_b+\mathbf D_{ab}\!\cdot\!(\mathbf S_a\times\mathbf S_b)\right]-\frac{\kappa}{2}\sum_a S_{az}^2 ,
\]

where \(J_{ab}\) and \(\mathbf D_{ab}\) are sums over all bonds from one ion \(a\) to sublattice \(b\). Find the canting of hematite order in the basal plane. Use \(J_{12}=1.10092\), \(J_{13}=1.09447\), \(D_{12}^z=-0.048571\), \(D_{13}^z=0.051959\) mHa and a sublattice moment \(\mu=4\,\mu_B\).

**(d)** An electric field displaces the oxygens rigidly by \(\mathbf u=q\mathbf E/k\), with \(q=-2e\) and \(k=0.1\) Ha/bohr². Find both magnetoelectric coefficients for Cr2O3 order along \(z\), with \(J_{12}=1.10092\), \(J_{13}=-0.90553\), \(J_{14}=1.09447\), \(\kappa=0.1\) mHa, \(dJ_{13}/du_z=-0.036116\) mHa/bohr cell volume \(677.38\) bohr³ and the same model moment \(\mu=4\,\mu_B\) as in (c). Take \(T=0\) for the transverse coefficient, and both \(T=0\) and \(k_BT=0.5\) mHa for the longitudinal one.

**(e)** Without spin-orbit coupling, which pattern has spin-split bands, and where must the splitting vanish?

The energies are model parameters, not constants fitted to the two oxides. The oxygen-mediated parts of \(J_{ab}\) and \(\mathbf D_{ab}\) are sums over the atomic positions: each metal–oxygen–metal path has a weight \(g(r_a)g(r_b)\), with \(g(r)=\exp[-(r^2-r_0^2)/w]\), \(r_0=3.75\) bohr, \(w=4.5\) bohr². Its contribution to \(\mathbf D_{ab}\) is along \(\hat{\mathbf r}_a\times\hat{\mathbf r}_b\), where \(\mathbf r_a,\mathbf r_b\) run from the metals to the oxygen. Both sums carry the prefactor 0.02 mHa, \(J_{ab}\) also contains a term \(-s_as_b\times1\) mHa that stabilizes the chosen pattern, and the hexagonal cell has \(a=9.5\), \(c=26\) bohr.

## Solution

### (a) Inversion decides

Modulo the lattice vector \(c\hat{\mathbf z}\), the operations move the sites as follows:

\[
\begin{aligned}
I:&\quad z\to -z, && 1\leftrightarrow4,\ 2\leftrightarrow3,\\
C_2:&\quad z\to c/2-z, && 1\leftrightarrow2,\ 3\leftrightarrow4,\\
m=IC_2:&\quad z\to z+c/2, && 1\leftrightarrow3,\ 2\leftrightarrow4 .
\end{aligned}
\]

The last operation is a glide, with mirror part \(x\to-x\). \(C_3\) leaves each sublattice in place.

A spin is an axial vector, and time reversal \(T\) reverses it. Let \(\eta=-1\) if an operation includes \(T\), and \(\eta=+1\) otherwise. An operation with point part \(R\) then carries \(\mathbf S_a\) to the image site as \(\eta\det(R)R\,\mathbf S_a\). For inversion \(\det(R)R=+1\), so the spin is moved but not turned.

In hematite \(s_4=s_1\) and \(s_3=s_2\), so \(I\) is a symmetry. In Cr2O3 \(s_4=-s_1\) and \(s_3=-s_2\), so \(I\) fails but \(IT\) is a symmetry. Neither statement depends on \(\mathbf n\).

The moment transforms like a spin, while \(\mathbf E\to R\mathbf E\) is unaffected by \(T\). Every symmetry of the state therefore requires

\[
\mathbf M=\eta\det(R)\,R\,\mathbf M,\qquad
\alpha=\eta\det(R)\,R\,\alpha R^{T}.
\]

For \(I\), \(R\alpha R^T=\alpha\) and \(\eta\det R=-1\), so \(\alpha=-\alpha=0\). For \(IT\), \(\eta\det(R)R=-1\), so \(\mathbf M=-\mathbf M=0\). Hematite order can have a moment but no linear magnetoelectric effect; Cr2O3 order can have the effect but no moment.

The exclusion needs a pattern of definite parity. Suppose a hematite pattern along \(x\) coexists with a Cr2O3 pattern along \(z\). Both \(I\) and \(IT\) are then lost, but \(mT\) survives: \(m\) keeps \(S_x\), which must change sign between sites 1 and 3, and reverses \(S_z\), which must not, so both parts need \(T\). The conditions for \(mT\) leave \(M_y\), \(M_z\) and \(\alpha_{xx},\alpha_{yy},\alpha_{zz},\alpha_{yz},\alpha_{zy}\). Both effects are then allowed.

### (b) The remaining operations

For \(C_2\), \(\det(R)R=\mathrm{diag}(1,-1,-1)\). In hematite sites 1 and 2 carry opposite signs.

- \(\mathbf n\parallel z\): \(C_2\) reverses \(S_z\), as the pattern requires, so it is a symmetry without \(T\). \(C_3\) restricts \(\mathbf M\) to \(z\), and \(C_2\) gives \(M_z=-M_z\). Hence \(\mathbf M=0\).
- \(\mathbf n\parallel x\): \(C_2\) keeps \(S_x\), so \(T\) is needed. Then \(\mathbf M=\mathrm{diag}(-1,1,1)\mathbf M\), which allows \(M_y\) and \(M_z\).
- \(\mathbf n\parallel y\): \(C_2\) reverses \(S_y\) and needs no \(T\). Only \(M_x\) is allowed.

Weak ferromagnetism thus requires the right spin direction as well as the right pattern. Hematite shows both situations: at its Morin transition the spins turn from the \(z\) axis to the basal plane on heating.

In Cr2O3 with \(\mathbf n\parallel z\), \(C_2\) reverses \(S_z\) and \(s_2=-s_1\), so \(C_2\) and \(C_3\) hold without \(T\). Together with \(IT\), all have \(\eta\det R=+1\), so \(\alpha=R\alpha R^T\). \(C_2\) removes the components with exactly one index \(x\). Under \(C_3\) the pairs \((\alpha_{xz},\alpha_{yz})\) and \((\alpha_{zx},\alpha_{zy})\) are planar vectors unchanged by a 120° rotation, hence zero. The remaining block \(\mathrm{diag}(\alpha_{xx},\alpha_{yy})\) commutes with that rotation only if its entries are equal:

\[
\alpha=\mathrm{diag}(\alpha_\perp,\alpha_\perp,\alpha_\parallel).
\]

The metal ions alone have one more symmetry, the translation \(c/2\), which takes \(1\to3\) and \(2\to4\). In hematite it reverses every spin, so together with \(T\) it would be a symmetry and would forbid \(\mathbf M\). The oxygens remove it: shifted by \(c/2\), the oxygen at \((x_O,0)\) arrives at height \(3/4\), where the occupied positions are \((-x_O,0)\), \((0,-x_O)\) and \((x_O,x_O)\). The weak moment is possible because of the oxygen arrangement.

### (c) Canting in hematite order

The coupling vectors are axial: \(\mathbf D_{g(a)g(b)}=\det(R)R\,\mathbf D_{ab}\), with \(\mathbf D_{ba}=-\mathbf D_{ab}\). \(C_3\) makes each summed vector parallel to \(z\). Inversion gives

\[
D_{43}=D_{12}\Rightarrow D_{34}=-D_{12},\qquad
D_{42}=D_{13}\Rightarrow D_{24}=-D_{13},
\]

and \(D_{41}=D_{14}\), \(D_{32}=D_{23}\) force \(D_{14}=D_{23}=0\). Similarly \(J_{34}=J_{12}\), \(J_{24}=J_{13}\), and \(C_2\) gives \(J_{23}=J_{14}\).

With an easy plane (\(\kappa<0\)), inversion sets \(\mathbf S_1=\mathbf S_4=\mathbf A\), and we take \(\mathbf S_2=\mathbf S_3=\mathbf B\). The antisymmetric part is

\[
D_{12}\hat{\mathbf z}\cdot(\mathbf A\times\mathbf B-\mathbf B\times\mathbf A)
+D_{13}\hat{\mathbf z}\cdot(\mathbf A\times\mathbf B-\mathbf B\times\mathbf A)
=2D\,\hat{\mathbf z}\cdot(\mathbf A\times\mathbf B),
\]

with \(D=D_{12}+D_{13}\). Let \(J=J_{12}+J_{13}\) and let \(\theta\) be the angle from \(\mathbf A\) to \(\mathbf B\). Then, apart from a constant, \(\mathcal E=2(J\cos\theta+D\sin\theta)\). Setting \(\theta=\pi+\varphi\) gives \(\mathcal E=-2(J\cos\varphi+D\sin\varphi)\), whose minimum for \(J>0\) is

\[
\tan\varphi=\frac{D}{J},\qquad
|\mathbf M|=2\mu|\mathbf A+\mathbf B|=4\mu\left|\cos\frac{\theta}{2}\right|=4\mu\left|\sin\frac{\varphi}{2}\right| .
\]

Here \(J=2.19539\) mHa and \(D=0.003388\) mHa, so \(\varphi=1.543\) mrad. Each spin tilts by 0.772 mrad, and

\[
|\mathbf M|=4(4\,\mu_B)(7.716\times10^{-4})=0.01235\,\mu_B\ \text{per cell}.
\]

Relaxing all four spins independently gives the same moment. It is small partly because \(D_{12}\) and \(D_{13}\) nearly cancel, which also makes it sensitive to the model. Since \(|\mathbf A|=|\mathbf B|\), the moment is perpendicular to \(\mathbf A-\mathbf B\). The component \(M_z\) that symmetry allows for \(\mathbf n\parallel x\) is absent here, because all mean fields on planar spins lie in the plane.

For Cr2O3 order in the plane, give the spins small extra angles \(\epsilon_a\). The linear antisymmetric energy is

\[
(D_{12}-D_{13})(\epsilon_1-\epsilon_2-\epsilon_3+\epsilon_4).
\]

The spins can therefore cant. Multiplying the angles \((+,-,-,+)\) by \(s=(+,-,+,-)\) gives transverse components in the pattern \((+,+,-,-)\), whose sum is zero, as \(IT\) demands.

### (d) Magnetoelectric response of Cr2O3 order

**Transverse field, \(T=0\).** Write \(\mathbf S_a=s_a\sqrt{1-t_a^2}\,\hat{\mathbf z}+\mathbf t_a\) with \(\mathbf t_a\perp z\). To first order in \(\mathbf t\),

\[
\mathbf D_{ab}\cdot(\mathbf S_a\times\mathbf S_b)
\to(s_a\mathbf t_b-s_b\mathbf t_a)\cdot(\mathbf D_{ab}\times\hat{\mathbf z}).
\]

This vanishes while \(\mathbf D_{ab}\parallel z\). A transverse displacement breaks \(C_3\) and creates planar components of \(\mathbf D_{ab}\). For a uniform tilt \(\mathbf t_a=\mathbf t\) the linear energy is \(\mathbf f\cdot\mathbf t\), with

\[
\mathbf f=\sum_{a<b}(s_a-s_b)\,\mathbf D_{ab}\times\hat{\mathbf z}.
\]

For antiparallel pairs \(\mathbf S_a\cdot\mathbf S_b=-1+2t^2\); for parallel pairs it stays 1. The anisotropy adds \(2\kappa t^2\). With \(\Sigma=J_{12}+J_{14}+J_{23}+J_{34}\), the energy \(\mathbf f\cdot\mathbf t+2(\Sigma+\kappa)t^2\) is minimal at \(\mathbf t=-\mathbf f/[4(\Sigma+\kappa)]\), so

\[
\mathbf M=4\mu\mathbf t=-\frac{\mu\,\mathbf f}{\Sigma+\kappa}.
\]

Other tilt patterns do not change this at leading order in \(\mathbf D\). Exchange couples a uniform tilt to an additional pattern \(\mathbf w_a\) through \(2\,\mathbf t\cdot\sum_a\mathbf w_a\sum_{b\,\text{opposite}}J_{ab}\). The inner sum is \(J_{12}+J_{14}\) for every site, so the coupling vanishes when \(\sum_a\mathbf w_a=0\).

Here \(\Sigma+\kappa=4.491\) mHa. Summing \(\mathbf f\) from the displaced positions gives \(df_x/du_x=-0.1390\) mHa/bohr, so the formula gives \(dM_x/du_x=0.1238\,\mu_B\)/bohr. Full relaxation gives 0.1236, a difference of 0.2% relative to the relaxed value.

Since \(du/dE=-2/0.1=-20\) bohr per atomic unit of field, the magnetization per unit field is \(-20(0.1236)/677.4=-3.65\times10^{-3}\,\mu_B\)/bohr³. In SI units the coefficient is quoted as \(\mu_0\,\partial M/\partial E\) with \(M\) the moment per volume; multiplying by \(\mu_0\) and converting gives \(\alpha_\perp=-0.56\) ps/m. Reversing all spins reverses this sign, so the two antiferromagnetic domains respond oppositely.

**Longitudinal field.** A displacement along \(z\) preserves \(C_3\), so the spins remain along \(z\). With fixed lengths they cannot produce a moment, and \(\alpha_\parallel=0\) at \(T=0\) in this model. At finite temperature the lengths can change. We use mean-field theory for the anisotropy as well as the exchange, replacing \(-\kappa S_{az}^2/2\) by \(-\kappa\langle S_{az}\rangle S_{az}\). Each length is then \(L(h/\tau)\), with \(L(x)=\coth x-1/x\), \(\tau=k_BT\) and \(h\) the total mean field. Keeping the single-ion term exactly would raise the response found below by about 2%.

Inversion relates \(J_{13}(u_z)\) to \(J_{24}(-u_z)\), so their linear changes are opposite. It also gives \(J_{14}(u_z)=J_{14}(-u_z)\). For \(J_{12}\), inversion leads to \(J_{34}(-u_z)\), which the glide returns to \(J_{12}(-u_z)\). Hence neither \(J_{12}\) nor \(J_{14}\) changes linearly. Bonds within one sublattice are left out of the energy. Symmetry lets them change linearly too, and with the same path weights they would lower the response found below by about 1%. Let the up and down lengths be \(m+\delta\) and \(m-\delta\). Linearizing the field on an up site gives

\[
\delta=\frac{L'}{\tau}\left[-(J_{12}+J_{14})\delta+(\kappa-J_{13})\delta-m\,\delta J_{13}\right],
\]

\[
M_z=4\mu\delta=-\frac{4\mu(L'/\tau)\,m\,\delta J_{13}}{1+(L'/\tau)(J_{12}+J_{14}+J_{13}-\kappa)} .
\]

At \(\tau=0.5\) mHa, self-consistency gives \(m=0.80635\) and \(L'/\tau=0.074792\) mHa⁻¹. The denominator is \(1+0.074792(1.18986)=1.08899\), and

\[
\frac{dM_z}{du_z}=\frac{16(0.074792)(0.80635)(0.036116)}{1.08899}\,\mu_B/\text{bohr}=0.0320\,\mu_B/\text{bohr}.
\]

The relaxed spins agree. The same conversion gives \(\alpha_\parallel=-0.14\) ps/m. Because the two coefficients refer to different temperatures, their ratio is not an anisotropy at one temperature.

The same displacements applied to hematite order change its moment linearly by no more than rounding error, both for spins along \(z\) and in the plane.

### (e) Spin splitting

Without spin-orbit coupling, bands carry a spin label \(\sigma\) along the common axis. In Cr2O3, \(I\) sends \(\mathbf k\to-\mathbf k\), and \(T\) restores \(\mathbf k\) while reversing \(\sigma\). Thus \(\varepsilon_\uparrow(\mathbf k)=\varepsilon_\downarrow(\mathbf k)\) everywhere.

In hematite, opposite spins are connected by \(C_2\) and \(m\), which generally change \(\mathbf k\): \(\varepsilon_\uparrow(\mathbf k)=\varepsilon_\downarrow(m\mathbf k)\). Splitting is allowed without a net moment, which makes this pattern an altermagnet. It must vanish on \(k_x=0\), where \(m\mathbf k=\mathbf k\), and on the two planes obtained by \(C_3\). It must also vanish on the \(k_x\) axis, where \(C_2\mathbf k=\mathbf k\), and on the two lines obtained from it by \(C_3\). The same holds on lines where \(C_2\mathbf k\) differs from \(\mathbf k\) by a reciprocal lattice vector, such as \((k_x,0,3\pi/c)\).

For a nondegenerate band near \(\mathbf k=0\), the splitting is even in \(\mathbf k\), invariant under \(C_3\) and odd under \(k_x\to-k_x\). The quadratic invariants \(k_x^2+k_y^2\) and \(k_z^2\) are not odd. The first allowed polynomial is

\[
\Delta(\mathbf k)\propto k_zk_x(k_x^2-3k_y^2).
\]

The plane \(k_z=0\) is a node of this leading term only: the sixth-order term \(\mathrm{Im}(k_x+ik_y)^6\) is also allowed.

With one s-like orbital per metal ion and the oxygens eliminated, near metal–metal bonds cannot by themselves produce this splitting, for a geometrical reason. (If the oxygens are kept as orbitals with O–O hopping, chains of short M–O and O–O bonds generate the longer effective bonds found below, and the bands do split.) If a bond lies in a mirror plane, the glide acts on it like the translation \(c/2\), so its hopping is the same on the opposite-spin sublattices. Only bonds outside these planes can distinguish them, and the two shortest of these do not. The glide sends the 1–1 bond with vector \((a,0,0)\) to the 3–3 bond \((-a,0,0)\), which is the 3–3 bond \((a,0,0)\) read backwards. For the 1–2 bond \((a,0,0.2c)\), of length 10.83 bohr, \(C_2\) gives the 1–2 bond \((-a,0,0.2c)\) the same hopping, and the glide sends that one to the 3–4 bond \((a,0,0.2c)\). In a one-orbital band model with exponentially decaying hopping through oxygen (scale 2 mHa, a factor \(\exp[-(r-r_0)/1.5\text{ bohr}]\) for each metal–oxygen distance, cut off at 9 bohr, local spin field 50 mHa), the shortest bond that does distinguish them joins sites 1 and 4, with components \(a\) in the plane and \(0.3c\) along \(z\), at \(\sqrt{9.5^2+7.8^2}=12.29\) bohr. With this cutoff the largest splitting among 200 wave vectors sampled with \(|k_i|<0.3\) bohr⁻¹ is 0.43 mHa, and the small-\(k\) power is 3.99. The size depends strongly on the cutoff: at the same wave vectors it is 0.33 mHa for 8 bohr, 0.06 mHa for 12 bohr and 0.09 mHa for 20 bohr and beyond. Only the nodes and the symmetry form of the splitting, not its magnitude, are robust. With hopping that ignores the oxygens, the splitting in this model is zero to rounding error. The restriction to distant bonds does not carry over to p or d orbitals. The mirror then changes the orbitals as well, so hopping through oxygen between different orbitals can distinguish the sublattices on much shorter bonds. The numerical output lists these values and the symmetry counts for other spin directions.

## Table of computed values

```
cell a, c = 9.5, 26.0 bohr; z_metal = 0.35, x_O = 0.31
primitive cell volume = 677.38 bohr^3
metal heights z/c = [0.15 0.35 0.65 0.85]
sites 1 2 3 4 under inversion go to [4 3 2 1]
sites 1 2 3 4 under C2 along x go to [2 1 4 3]
sites 1 2 3 4 under glide go to [3 4 1 2]
allowed components (number for M, number for alpha):
  +--+ spins along z: M 0, alpha 0
  +--+ spins along x: M 2, alpha 0
  +--+ spins along y: M 1, alpha 0
  +--+ spins along general: M 3, alpha 0
  +-+- spins along z: M 0, alpha 2
  +-+- spins along x: M 0, alpha 4
  +-+- spins along y: M 0, alpha 5
  +-+- spins along general: M 0, alpha 9
  ++-- spins along z: M 0, alpha 1
  ++-- spins along x: M 0, alpha 5
  ++-- spins along y: M 0, alpha 4
  ++-- spins along general: M 0, alpha 9
mixed (+--+)x and (+-+-)z: M 2, alpha 5
(+--+) along x, oxygens ignored: M 0
J_main, j_oxy, d_oxy, kappa = 1.0, 0.02, 0.02, 0.1 mHa
weight: r_ref = 3.75 bohr, width2 = 4.5 bohr^2; mu = 4.0 mu_B
hematite order J12, J13 = 1.10092, 1.09447 mHa
D12z, D13z = -0.048571, 0.051959 mHa
phi = 1.5433 mrad = 0.0884 degrees
tilt of each spin |phi|/2 = 0.7716 mrad
moment, relaxed spins = 0.012346 mu_B per cell
moment, formula = 0.012346 mu_B per cell
moment, spins along z = 1.3e-17 mu_B
Cr2O3 order, largest moment component = 1.1e-16 mu_B
Cr2O3 order J12, J13, J14 = 1.10092, -0.90553, 1.09447 mHa
dMx/dux at T=0, relaxed = 0.123633 mu_B/bohr per cell
dMx/dux at T=0, leading order = 0.123836 mu_B/bohr per cell
dMz/duz at T=0 = 0.0e+00 mu_B/bohr per cell
temperature kT = 0.5 mHa, sublattice order m = 0.80635
dJ13/duz = -0.036116 mHa/bohr, L'/T = 0.074792 1/mHa
dMz/duz at kT, relaxed = 0.032002 mu_B/bohr per cell
dMz/duz at kT, formula = 0.032002 mu_B/bohr per cell
hematite order, largest dM/du = 6.7e-14 mu_B/bohr
oxygen charge = -2.0 e, spring constant = 0.1 Ha/bohr^2
alpha_perp (T=0) = -0.55829 ps/m
alpha_par (kT = 0.5 mHa) = -0.14451 ps/m
band model: hopping scale 2.0 mHa, local spin field 50.0 mHa
hopping decay length 1.5 bohr, metal-oxygen cutoff 9.0 bohr
shortest bond that can split the bands: sites 1-4, 12.292 bohr
largest spin splitting, hematite order = 0.43417 mHa
same on the plane kx=0 = 1.4e-13 mHa
same with hopping blind to oxygen = 5.4e-13 mHa
largest spin splitting, Cr2O3 order = 1.1e-13 mHa
power of k in the small-k splitting = 3.994
```
